BIFURCATION OF A STRESSED THIN WAFER FROM A BOWL TO A CYLINDER-LIKE SHAPE

1. Statement

A free, isotropic, elastic disc of radius a, thickness h, Young's modulus E and Poisson ratio ν (0 < ν < 1) carries on one face a thin layer under uniform, equal-biaxial stress. Its curvatures are taken as uniform over the disc. As the layer force grows, the disc first bends into a bowl with equal curvatures κ in all directions. The bowl loses stability at the curvature

κ_c = 4h / [a² √(1+ν)].

The layer force per unit width at this point is

S_c = 4Eh³ / [3a² (1−ν²) √(1+ν)].

The linear Stoney curvature at the same force is

κ_S(S_c) = 8h / [a² (1+ν)^(3/2)] = 2κ_c/(1+ν),

which is larger than κ_c, since ν < 1. Stoney's formula therefore overestimates the bow at the bifurcation by the factor 2/(1+ν).

With the load ratio λ = S/S_c, the stable shapes are:

For 0 ≤ λ ≤ 1, a bowl whose curvature κ = sκ_c follows from
(1+ν)s + (1−ν)s³ = 2λ.

For λ > 1, a shape with two unequal principal curvatures
κ₁ = κ_c [λ + √(λ²−1)],
κ₂ = κ_c [λ − √(λ²−1)].

Beyond the bifurcation the sum of the curvatures is 2λκ_c and their product stays at κ_c². As λ grows, κ₁ approaches 2λκ_c and κ₂ approaches zero, so the shape tends to a cylinder. Because the disc is isotropic, the direction of the cylinder axis is left open.

2. Conventions and premises

The mid-plane of the flat disc is z = 0. The deflection, measured along +z, is

w = (κx x² + κy y²)/2,

with x and y along the principal axes. A bowl open towards +z has κx = κy > 0. The Gaussian curvature is K = κxκy, and the bending stiffness is D = Eh³/[12(1−ν²)].

The stressed layer lies at z = −h/2. Its compressive force per unit width is S > 0, the product of compressive stress and layer thickness. The layer is thin enough that its lever arm is h/2, its own stiffness is dropped, and S stays fixed while the disc deforms. The layer tends to expand its face, so the disc opens away from it. A tensile layer of the same force on the opposite face exerts the same moment.

Slopes are small, but the squares of slopes are kept in the in-plane strains. The edge is free, and weight and holding forces are absent. Stretching resultants N are forces per unit width, positive in tension, and include the force of the layer.

Stoney's linear result drops the stretching caused by Gaussian curvature. It sets D(1+ν)κ_S = Sh/2, hence

κ_S = 6S(1−ν)/(Eh²) = 2λκ_c/(1+ν).

3. A ground silicon wafer

Take a silicon wafer of diameter 300 mm, thinned to 100 µm, with grinding damage on its back. The compiled stiffnesses C₁₁ = 165.64 GPa, C₁₂ = 63.94 GPa and C₄₄ = 79.51 GPa (Oses 2018) are replaced by an isotropic Voigt average. With

B = (C₁₁ + 2C₁₂)/3,
G = (C₁₁ − C₁₂ + 3C₄₄)/5,
E = 9BG/(3B+G),
ν = (3B−2G)/[2(3B+G)],

the model disc has E = 166 GPa and ν = 0.218. The damage is modelled as a layer of assumed thickness 0.2 µm under an assumed compressive stress of 100 MPa. Its force is S = 20 N/m.

The bifurcation of this model wafer lies at

κ_c = 0.0161 1/m,
S_c = 9.34 N/m.

The edge of the critical bowl stands κ_c a²/2 = 2h/√(1+ν) = 181 µm above its centre. Stoney's formula gives 298 µm for the same force.

The assumed damage corresponds to λ = 2.14. The bowl is then unstable, and the stable principal curvatures are 0.0650 1/m and 0.00399 1/m. Along the two principal diameters the edge stands 731 µm and 44.9 µm above the centre. Stoney's bowl would put the whole edge at 637 µm, between these two heights. The steepest slope, κ₁a, is 0.00975.

The shapes at several loads, computed for the same ν, are:

S/S_c | κ₁/κ_c | κ₂/κ_c | κ_S/κ_c
1/2 | 0.647 | 0.647 | 0.821
1 | 1 | 1 | 1.64
3/2 | 2.62 | 0.382 | 2.46
3 | 5.83 | 0.172 | 4.93

4. Consequences for thinning, dicing and stress measurement

Thickness. Since S_c is proportional to h³, a fixed layer force makes the bowl unstable below the thickness

h* = [3Sa²(1−ν²)√(1+ν)/(4E)]^(1/3).

For the model wafer h* = 129 µm. If the same damage force is present at each thickness, a wafer above h* is a bowl and a wafer below it has two unequal principal curvatures.

Size. Since S_c is proportional to 1/a², a circular piece cut from the wafer, with the same thickness and layer force, has a stable bowl shape up to the radius

a* = √{4Eh³/[3S(1−ν²)√(1+ν)]}.

Here a* = 103 mm, compared with the wafer radius of 150 mm.

Force from curvature. Beyond the bifurcation κ₁ + κ₂ = 2λκ_c = Sh/(2D), so

S = 2D(κ₁+κ₂)/h.

Putting the mean curvature (κ₁+κ₂)/2 into Stoney's formula gives D(1+ν)(κ₁+κ₂)/h instead. This is the true model force multiplied by (1+ν)/2, an underestimate.

Which bow Stoney overestimates. On the bowl branch, division of the bowl equation by (1+ν)s gives

κ_S/κ = 1 + [(1−ν)/(1+ν)] (κ/κ_c)².

The ratio exceeds 1 for every bent bowl. On the unequal branch the larger curvature grows faster than the linear one. Setting κ₁ = κ_S gives √(λ²−1) = λ(1−ν)/(1+ν), and squaring gives

λ = (1+ν)/(2√ν).

For the model disc this is λ = 1.30. Above it the larger curvature exceeds Stoney's value, and for large λ the ratio κ₁/κ_S tends to 1+ν. The mean curvature λκ_c stays below κ_S throughout.

5. First derivation: minimum of the energy

5a. Removing the uniform expansion

The strain at height z is the mid-plane strain minus z times the curvature. At the layer, z = −h/2, the normal strains are therefore εx + hκx/2 and εy + hκy/2. The layer contributes the energy per unit area

−S(εx+εy) − (Sh/2)(κx+κy).

The first term expands the disc uniformly by e₀ = S(1−ν)/(Eh). Write each normal mid-plane strain as e₀ plus a remainder. The terms linear in the remainder cancel, because the disc force belonging to e₀ is S in each direction. What is left is a constant and the ordinary stretching energy of the remainder. The resultants N belong to this remainder. Their radial and shear components vanish at the free edge.

5b. Stretching forced by Gaussian curvature

The in-plane strains contain the slope terms (∂w/∂x)²/2, (∂w/∂y)²/2 and (∂w/∂x)(∂w/∂y). Elimination of the in-plane displacements gives the compatibility condition

∂²εx/∂y² + ∂²εy/∂x² − ∂²γxy/∂x∂y = −K.

Introduce the Airy function F with Nx = ∂²F/∂y², Ny = ∂²F/∂x² and Nxy = −∂²F/∂x∂y. In-plane equilibrium is then satisfied, and Hooke's law turns compatibility into

∇⁴F = −EhK.

A free edge allows the choice F = 0 and dF/dr = 0 at r = a. Since ∇⁴r⁴ = 64, the solution is

F = −(EhK/64)(a²−r²)².

The radial and hoop resultants follow:

Nr = (1/r) dF/dr = (EhK/16)(a²−r²),
Nθ = d²F/dr² = (EhK/16)(a²−3r²).

For a given w the stretching energy is a convex function of the in-plane strains, so this equilibrium state gives its minimum. The energy is

U_s = [1/(2Eh)] ∫ [(Nr+Nθ)² − 2(1+ν)NrNθ] dA.

The integral of NrNθ vanishes, because NrNθ r = (dF/dr)(d²F/dr²) is the derivative of (dF/dr)²/2, and dF/dr is zero at both r = 0 and r = a. In the other term Nr+Nθ = (EhK/8)(a²−2r²). With q = r²,

∫ (a²−2r²)² dA = π ∫₀^(a²) (a²−2q)² dq = πa⁶/3.

Hence U_s = πEha⁶K²/384. Division by the area πa² gives Eha⁴K²/384.

5c. The energy as two squares

With bending and layer terms, the energy per unit area is, up to a constant,

u = (D/2)(κx² + κy² + 2νκxκy) + Eha⁴κx²κy²/384 − (Sh/2)(κx+κy).

Set κ_c² = 16h²/[(1+ν)a⁴]. The definition of D gives

Eha⁴/(384D) = (1−ν²)a⁴/(32h²) = (1−ν)/(2κ_c²).

Let λ = Sh/(4Dκ_c), and define

s = (κx+κy)/(2κ_c), g = κxκy/κ_c².

Because κx²+κy² = κ_c²(4s²−2g), the energy becomes

u/(Dκ_c²) = 2s² − (1−ν)g + (1−ν)g²/2 − 4λs
= 2(s−λ)² + [(1−ν)/2](g−1)² − 2λ² − (1−ν)/2.

The two variables obey one restriction. The identity

s² − g = [(κx−κy)/(2κ_c)]²

shows that real curvatures require g ≤ s², with equality for a bowl.

5d. The minimum below and above the critical load

Suppose λ ≥ 1. The point s = λ, g = 1 satisfies the restriction and makes both squares vanish. It is the global minimum. The curvatures divided by κ_c have sum 2λ and product 1, so they are λ ± √(λ²−1).

Suppose 0 ≤ λ < 1. The energy grows without bound for large curvatures, so a minimum exists. Where g < s², the variables s and g can be varied independently, and a stationary point would need s = λ and g = 1. This contradicts g < s², because λ² < 1. The minimum therefore lies on g = s², where the energy divided by Dκ_c² is

(1+ν)s² + (1−ν)s⁴/2 − 4λs.

This function is strictly convex. Its single minimum obeys (1+ν)s + (1−ν)s³ = 2λ, the bowl equation. At λ = 1 the solution is s = 1, so the bowl meets the unequal branch at κ = κ_c.

The bowl equation continues to have a solution for λ > 1, now with s > 1. Let δ = (κx−κy)/(2κ_c), so that g = s²−δ². The second derivative of u/(Dκ_c²) with respect to δ at δ = 0 is 2(1−ν)(1−s²). It is positive for s < 1 and negative for s > 1. The continued bowl is thus unstable against a saddle-shaped disturbance.

Finally, λ = 1 means S_c = 4Dκ_c/h. Insertion of D and κ_c gives S_c as stated, and κ_S = S_c h/[2D(1+ν)] = 2κ_c/(1+ν). This completes the first proof.

6. Second derivation: balance of moments on chords

6a. In-plane forces from displacements

This route uses neither an energy nor an Airy function. The slopes of w produce the in-plane strains κx²x²/2 and κy²y²/2 and the shear strain κxκy xy. Add the in-plane displacements

−κx(κx−κy)x³/6 along x,
−κy(κy−κx)y³/6 along y.

They cause no shear strain. They change the normal strains to Kx²/2 and Ky²/2, while the shear strain is Kxy. Together these three are a purely radial strain Kr²/2. The remaining problem is axisymmetric, although κx and κy may differ.

Let the remaining radial displacement be v = (e₀+c₁)r + c₃r³, where e₀ again balances the layer force. Apart from e₀, the radial and hoop strains are

εr = c₁ + 3c₃r² + Kr²/2,
εθ = c₁ + c₃r².

The resultants are Nr = C(εr+νεθ) and Nθ = C(εθ+νεr), with C = Eh/(1−ν²). Radial equilibrium, d(rNr)/dr = Nθ, gives from the terms in r²

3[(3+ν)c₃ + K/2] = (1+3ν)c₃ + νK/2,

hence c₃ = −(3−ν)K/16. The r² coefficient of Nr is C[K/2 − (9−ν²)K/16] = −EhK/16. The condition Nr(a) = 0 then gives c₁ = (1−ν)Ka²/16. Therefore

Nr = (EhK/16)(a²−r²),
Nθ = (EhK/16)(a²−3r²).

The linear problem with a free edge has one such set of resultants.

6b. Moments on a chord

Cut the disc along the chord x = c and consider the part x > c. Its outer edge is free, so the moment of the forces on the cut about the line x = c, z = 0 must vanish. Vertical forces on the cut have no lever arm about this line. The horizontal resultant Nx acts at height w, and the stress distribution through the thickness adds a moment Mx:

∫ (Nx w + Mx) dy = 0,
Mx = Sh/2 − D(κx+νκy).

The first term of Mx is the compressive force −S acting at height −h/2. The second is the bending moment of the disc.

Two uniform curvatures are the unknowns. They are determined by requiring the balance in the mean over all chords parallel to y, and likewise over all chords parallel to x. Integration over c turns the first condition into

πa²Mx + (κx/2) ∫Nx x² dA + (κy/2) ∫Nx y² dA = 0.

With polar angle θ, Nx = Nr cos²θ + Nθ sin²θ. The angular integrals of cos⁴θ, sin⁴θ and sin²θ cos²θ over a full turn are 3π/4, 3π/4 and π/4. Hence

∫Nx x² dA = (π/4) ∫₀^a (3Nr+Nθ) r³ dr
= (πEhK/64) ∫₀^a (4a²r³−6r⁵) dr = 0,

∫Nx y² dA = (π/4) ∫₀^a (Nr+3Nθ) r³ dr
= (πEhK/64) ∫₀^a (4a²r³−10r⁵) dr = −πEhKa⁶/96.

The two mean balances are therefore

D(κx+νκy) + Eha⁴Kκy/192 = Sh/2,
D(κy+νκx) + Eha⁴Kκx/192 = Sh/2.

6c. The two branches

Division by D produces the coefficient Eha⁴/(192D) = (1−ν²)a⁴/(16h²). Call it (1−ν)/κ_c², which defines κ_c = 4h/[a²√(1+ν)]. Subtraction of the balances gives

(1−ν)(κx−κy)(1−K/κ_c²) = 0.

One possibility is the bowl, κx = κy = κ, with

(1+ν)κ + (1−ν)κ³/κ_c² = Sh/(2D).

The other is K = κ_c². The first balance then reduces to κx+κy = Sh/(2D). Two real curvatures with this sum and the product κ_c² exist when Sh/(2D) ≥ 2κ_c, which is S ≥ S_c = 4Dκ_c/h. They are the κ₁ and κ₂ of the statement. At S = S_c both equal κ_c, and the branch starts from the bowl.

6d. Loss of stability of the bowl

Disturb a bowl by a small saddle, κx = κ+q and κy = κ−q. The Gaussian curvature changes by −q², so to first order in q the resultants Nr and Nθ stay the same. The mean unbalanced moment on chords parallel to y, per unit length, is to first order

Rx = −D(1−ν)(1−κ²/κ_c²) q.

On chords parallel to x it is −Rx. A positive Rx acts in the same sense as the moment of the layer and raises κx. For κ < κ_c the unbalanced moments oppose the saddle. At κ_c they vanish, and for κ > κ_c they enlarge it. The bowl loses stability at κ_c.

Its force there follows from the bowl equation: S_c h/(2D) = (1+ν)κ_c + (1−ν)κ_c = 2κ_c. Stoney's curvature at this force is 2κ_c/(1+ν) = 8h/[a²(1+ν)^(3/2)]. This completes the second proof.

7. What each route assumes

Both routes assume a linear, isotropic disc with a free circular edge, uniform curvatures, in-plane equilibrium for each pair of curvatures, small slopes, a thin layer of fixed equal-biaxial force, and no weight or holding force. The result is a statement about this model.

The energy route assumes in addition that the layer and the disc have a potential energy and that a stable shape is a local minimum of the energy. It yields more than the threshold: it identifies the global minimum at each load.

The chord route assumes that the moment balance may be imposed in the mean over parallel chords, and that a shape is stable against a small saddle when the unbalanced moments oppose it. It needs no potential energy. It finds both equilibrium branches and tests the stability of the bowl, but leaves the stability of the unequal branch untested.

The two sets of equations agree because the derivative of u with respect to κx is D(κx+νκy) + Eha⁴Kκy/192 − Sh/2. This is the negative of the mean unbalanced moment Rx.